# Vacancy Density of States by Doubled Chebyshev Moments with the Jackson Kernel: test program

```python
# Result under test: the local density of states (LDOS) beside a vacancy from
# N Chebyshev moments mu_n = <0|T_n(H/a)|0>, obtained with N/2 products H*v,
# and damped by the Jackson kernel; a mid-band level then has standard
# deviation close to pi*a/N.
# Symbols: H honeycomb Hamiltonian with one A site removed, |0> a B orbital
# next to it, t hopping (eV), a scaling half-width (eV), L cells per edge,
# f(k) = 1 + exp(i k1) + exp(i k2), g on-site Green function of the
# clean sheet, sigma energy width.
import numpy as np
import scipy.sparse as sp
from scipy.optimize import brentq
from scipy.constants import k as k_boltzmann, e as e_charge

t = 2.7                      # eV, rough graphene-like value
lattice_nm = 0.246           # nm, rough
half = 1.01 * 3 * t          # eV, spectrum bound plus 1 % margin
t_second, t_bond, u_onsite, temperature = 0.1, 1.0, 3.0, 300.0   # rough


def hamiltonian(L, second=0.0, vacancy=True, bond=0.0):
    """Return sparse H and the index of the B orbital beside A(0,0)."""
    i, j = np.divmod(np.arange(L * L), L)
    here = i * L + j
    rows, cols, vals = [], [], []

    def add(r, c, value):
        rows.append(r)
        cols.append(c)
        vals.append(np.full(len(r), value))

    for di, dj in ((0, 0), (-1, 0), (0, -1)):
        add(here, L * L + ((i + di) % L) * L + (j + dj) % L, -t)
    if second:
        for di, dj in ((1, 0), (0, 1), (1, -1)):
            there = ((i + di) % L) * L + (j + dj) % L
            for offset in (0, L * L):
                add(here + offset, there + offset, -second)
    if bond:                 # joins two of the three neighbours
        add(np.array([L * L]), np.array([L * L + (L - 1) * L]), -bond)
    upper = sp.coo_matrix((np.concatenate(vals),
                           (np.concatenate(rows), np.concatenate(cols))),
                          shape=(2 * L * L, 2 * L * L)).tocsr()
    h = (upper + upper.T).tocsr()
    if vacancy:
        return h[1:, 1:].tocsr(), L * L - 1
    return h, L * L


def moments(h, start, n_moments, width):
    """Doubled Chebyshev moments and the number of products used."""
    scaled = h / width
    old = np.zeros(h.shape[0])
    old[start] = 1.0
    now = scaled @ old
    products = 1
    mu = np.empty(n_moments)
    mu[0], mu[1] = old @ old, now @ old
    scaled = 2 * scaled
    for m in range(1, n_moments // 2):
        mu[2 * m] = 2 * (now @ now) - mu[0]
        new = scaled @ now
        products += 1
        new -= old
        mu[2 * m + 1] = 2 * (new @ now) - mu[1]
        old, now = now, new
    return mu, products


def jackson(N):
    n, q = np.arange(N), np.pi / (N + 1)
    return ((N - n + 1) * np.cos(n * q) + np.sin(n * q) / np.tan(q)) / (N + 1)


def ldos(energy, mu, width, damped=True):
    x = np.atleast_1d(energy) / width
    c = mu * (jackson(len(mu)) if damped else 1.0)
    c[1:] *= 2
    series = np.cos(np.outer(np.arccos(x), np.arange(len(mu)))) @ c
    return series / (np.pi * width * np.sqrt(1 - x * x))


def structure(L):
    phase = np.exp(2j * np.pi * np.arange(L) / L)
    return 1 + phase[:, None] + phase[None, :]


def embedded_green(z, f_squared):
    """Neighbour Green function after removing one site of the clean sheet."""
    g = np.mean(z / (z * z - t * t * f_squared))
    g_neighbour = (1 - z * g) / (3 * t)
    return g - g_neighbour**2 / g


N = 1024
sigma = np.pi * half / N
gauss = 2 * np.sqrt(2 * np.log(2))
print(f"hopping t = {t:.2f} eV, scaling half-width a = {half:.3f} eV")
print(f"moments N = {N}, pi*a/N = {1e3*sigma:.2f} meV")

# Jackson factors from the positive-kernel construction
amp = np.sin(np.pi * np.arange(1, N + 1) / (N + 1)) * np.sqrt(2 / (N + 1))
assert np.allclose(np.correlate(amp, amp, "full")[N - 1:], jackson(N),
                   atol=1e-11)
chain = np.diag(np.full(39, 0.5), 1) + np.diag(np.full(39, 0.5), -1)
assert abs(np.linalg.eigvalsh(chain)[-1] - jackson(40)[1]) < 1e-12

# Kernel variance by quadrature against the closed formula
nodes = np.cos(np.pi * (np.arange(4096) + 0.5) / 4096)
weights = np.pi * np.sqrt(1 - nodes**2) / 4096
for level in (0.0, 0.8):
    image = ldos(nodes, np.cos(np.arange(N) * np.arccos(level)), 1.0)
    mean = np.sum(weights * image * nodes)
    var = np.sum(weights * image * (nodes - mean)**2)
    formula = (np.sin(np.pi / (N + 1))**2
               * (N - (N - 1) * level**2) / (N + 1))
    assert abs(var / formula - 1) < 1e-6
    print(f"kernel std at E/a = {level:.1f}: {1e3*half*np.sqrt(var):.2f} meV")

# Smallest separation of two equal mid-band levels that shows a dip


def dip(y):
    mu = np.cos(np.arange(N) * np.arccos(y))
    mu[1::2] = 0.0           # average of levels at +y and -y
    pair = ldos(np.array([0.0, 0.05 * np.pi / N]), mu, 1.0)
    return pair[1] - pair[0]


threshold = 2 * brentq(dip, 0.5 * np.pi / N, 2 * np.pi / N) * N / np.pi
assert 1.9 < threshold < 2.3
print(f"two levels show a dip beyond {threshold:.3f} * pi*a/N")

# Small cell: doubled moments against full diagonalization
small = 10
for second in (0.0, t_second):
    width = 1.01 * (3 * t + 6 * second)
    h, site = hamiltonian(small, second)
    energies, vectors = np.linalg.eigh(h.toarray())
    mu, products = moments(h, site, N, width)
    angles = np.arccos(energies / width)
    exact = np.cos(np.outer(np.arange(N), angles)) @ vectors[site]**2
    error = np.max(np.abs(mu - exact))
    assert error < 1e-9 and products == N // 2
    odd = np.max(np.abs(mu[1::2]))
    print(f"L=10, t2={second:.1f} eV: products {products}, "
          f"max moment error {error:.1e}, max odd moment {odd:.3f}")
    if second == 0.0:
        mu_small, levels, states = mu, energies, vectors
        assert odd < 1e-9
    else:
        assert odd > 1e-3

# The isolated zero mode and its weight
site = small**2 - 1
zero = np.flatnonzero(np.abs(levels) < 1e-9)
assert len(zero) == 1
gap = np.min(np.abs(np.delete(levels, zero)))
assert abs(gap - t * np.min(np.abs(structure(small)))) < 1e-9
w_state = states[site, zero[0]]**2
w_sum = 1 / (9 * np.mean(1 / np.abs(structure(small))**2))
window = np.linspace(-gap / 2, gap / 2, 2001)
w_kpm = np.trapezoid(ldos(window, mu_small, half), window) if hasattr(
    np, "trapezoid") else np.trapz(ldos(window, mu_small, half), window)
assert abs(w_state - w_sum) < 1e-10 and abs(w_kpm / w_sum - 1) < 2e-3
print(f"L=10 zero mode: next level at {gap:.3f} eV")
print(f"L=10 neighbour weight: eigenvector {w_state:.5f}, "
      f"k sum {w_sum:.5f}, Chebyshev {w_kpm:.5f}")
for n_use in (256, 512, 1024):
    part = mu_small[:n_use]
    goal = np.pi * half / n_use
    top = ldos(0.0, part, half)[0]
    edge = brentq(lambda e: ldos(e, part, half)[0] - top / 2,
                  0.3 * goal, 2.5 * goal)
    assert abs(2 * edge / gauss / goal - 1) < 0.03
    print(f"L=10 N={n_use}: FWHM {2e3*edge:.2f} meV, FWHM/2.355 "
          f"{2e3*edge/gauss:.2f} meV, pi*a/N {1e3*goal:.2f} meV")
grid = np.linspace(-0.99 * half, 0.99 * half, 3001)
low_damped = ldos(grid, mu_small, half).min()
low_raw = ldos(grid, mu_small, half, damped=False).min()
assert low_damped > -1e-8 and low_raw < -0.01
print(f"L=10 lowest LDOS on coarse grid without band ends: Jackson {low_damped:.1e}, "
      f"undamped {low_raw:.3f} 1/eV")

# Moments below 2L do not feel the finite cell; the moment 2L does
h, site = hamiltonian(20)
mu_20, _ = moments(h, site, 24, half)
difference = np.abs(mu_20 - mu_small[:24])
assert difference[:20].max() < 1e-12 and difference[20] > 1e-5
print(f"L=10 against L=20: max moment change n<20 "
      f"{difference[:20].max():.1e}, n=20 {difference[20]:.1e}")

# Logarithmic growth of the zero-mode norm
s_1024 = np.mean(1 / np.abs(structure(1024))**2)
f_squared_2048 = np.abs(structure(2048))**2
growth = np.mean(1 / f_squared_2048) - s_1024
growth_law = 2 * np.log(2) / (np.sqrt(3) * np.pi)
assert abs(growth / growth_law - 1) < 0.01
print(f"growth of S from L=1024 to 2048: {growth:.4f}, law {growth_law:.4f}")

# Main run: one vacancy, free of cell effects for all N moments
big = 512
h, site = hamiltonian(big)
mu_big, products = moments(h, site, N, half)
assert products == N // 2
print(f"main cell L={big}: {h.shape[0]} sites, edge "
      f"{big*lattice_nm:.1f} nm, products {products}")
del h
f_big = structure(big)
z = 0.3 + 0.3j
x = z / half
root = np.sqrt(x - 1) * np.sqrt(x + 1)
terms = mu_big * (x - root)**np.arange(N)
green = (2 * terms.sum() - terms[0]) / (root * half)
reference = embedded_green(z, np.abs(f_big)**2)
assert abs(green / reference - 1) < 1e-8
print(f"G(0.3+0.3i eV): Chebyshev {green:.6f}, embedding "
      f"{reference:.6f} 1/eV")

apparent = []
for n_use in (256, 512, 1024):
    top = ldos(0.0, mu_big[:n_use], half)[0]
    apparent.append(top * np.sqrt(2 * np.pi) * np.pi * half / n_use)
    print(f"N={n_use}: LDOS(0) {top:.4f} 1/eV, height*sqrt(2pi)*sigma "
          f"{apparent[-1]:.4f}, LDOS(1 eV) "
          f"{ldos(1.0, mu_big[:n_use], half)[0]:.5f} 1/eV")
assert apparent[0] > apparent[1] > apparent[2]
rho = [-embedded_green(1.0 + 1j * eta, f_squared_2048).imag / np.pi
       for eta in (0.01, 0.02)]
rho_limit = 2 * rho[0] - rho[1]          # removes the error linear in eta
assert abs(ldos(1.0, mu_big, half)[0] / rho_limit - 1) < 0.01
print(f"embedding LDOS(1 eV) = {rho_limit:.5f} 1/eV")

h, site = hamiltonian(256, vacancy=False)
mu_clean, _ = moments(h, site, 512, half)
clean = ldos(0.0, mu_clean, half)[0]
assert ldos(0.0, mu_big[:512], half)[0] > 10 * clean
print(f"clean sheet N=512: LDOS(0) = {clean:.5f} 1/eV")

# Cell convergence at fixed N
peak = ldos(0.0, mu_big, half)[0]
for L in (128, 256):
    h, site = hamiltonian(L)
    mu, _ = moments(h, site, N, half)
    print(f"cell L={L}: LDOS(0) shift from L=512 "
          f"{100*(ldos(0.0, mu, half)[0]/peak-1):+.2f} %, LDOS(1 eV) shift "
          f"{100*(ldos(1.0, mu, half)[0]/ldos(1.0, mu_big, half)[0]-1):+.2f} %")

# Effects that the model leaves out, sized with rough parameters
scan = np.linspace(-0.5, 0.5, 1001)
for label, second, bond in (("second-neighbour hopping", t_second, 0.0),
                            ("bond across the vacancy", 0.0, t_bond)):
    width = 1.01 * (3 * t + 6 * second)
    h, site = hamiltonian(256, second, bond=bond)
    mu, _ = moments(h, site, N, width)
    curve = ldos(scan + 3 * second, mu, width)   # from the Dirac energy
    shift = scan[np.argmax(curve)]
    assert -0.5 < shift < 0
    print(f"{label} {second+bond:.1f} eV, L=256: peak shift "
          f"{1e3*shift:.0f} meV, height {curve.max():.4f} 1/eV")
mode = np.abs(np.fft.ifft2(1 / f_big))**2
mode /= mode.sum()
print(f"L=512 zero mode: neighbour weight "
      f"{1/(9*np.mean(1/np.abs(f_big)**2)):.5f}, spin splitting for U = "
      f"{u_onsite:.1f} eV {1e3*u_onsite*np.sum(mode**2):.1f} meV")
thermal = 4 * np.arccosh(np.sqrt(2)) * k_boltzmann * temperature / e_charge
print(f"thermal FWHM at {temperature:.0f} K = {1e3*thermal:.1f} meV")
print("tests ok")
```

Output:

```
hopping t = 2.70 eV, scaling half-width a = 8.181 eV
moments N = 1024, pi*a/N = 25.10 meV
kernel std at E/a = 0.0: 25.06 meV
kernel std at E/a = 0.8: 15.05 meV
two levels show a dip beyond 2.151 * pi*a/N
L=10, t2=0.0 eV: products 512, max moment error 1.2e-13, max odd moment 0.000
L=10, t2=0.1 eV: products 512, max moment error 6.1e-14, max odd moment 0.448
L=10 zero mode: next level at 1.031 eV
L=10 neighbour weight: eigenvector 0.10954, k sum 0.10954, Chebyshev 0.10954
L=10 N=256: FWHM 237.82 meV, FWHM/2.355 100.99 meV, pi*a/N 100.40 meV
L=10 N=512: FWHM 119.14 meV, FWHM/2.355 50.59 meV, pi*a/N 50.20 meV
L=10 N=1024: FWHM 59.63 meV, FWHM/2.355 25.32 meV, pi*a/N 25.10 meV
L=10 lowest LDOS on coarse grid without band ends: Jackson 1.5e-07, undamped -1.098 1/eV
L=10 against L=20: max moment change n<20 2.2e-16, n=20 2.5e-04
growth of S from L=1024 to 2048: 0.2554, law 0.2548
main cell L=512: 524287 sites, edge 126.0 nm, products 512
G(0.3+0.3i eV): Chebyshev 0.092431-0.250300j, embedding 0.092431-0.250300j 1/eV
N=256: LDOS(0) 0.2769 1/eV, height*sqrt(2pi)*sigma 0.0697, LDOS(1 eV) 0.04763 1/eV
N=512: LDOS(0) 0.4778 1/eV, height*sqrt(2pi)*sigma 0.0601, LDOS(1 eV) 0.04754 1/eV
N=1024: LDOS(0) 0.8419 1/eV, height*sqrt(2pi)*sigma 0.0530, LDOS(1 eV) 0.04753 1/eV
embedding LDOS(1 eV) = 0.04752 1/eV
clean sheet N=512: LDOS(0) = 0.00098 1/eV
cell L=128: LDOS(0) shift from L=512 +7.22 %, LDOS(1 eV) shift -7.92 %
cell L=256: LDOS(0) shift from L=512 +0.02 %, LDOS(1 eV) shift -0.22 %
second-neighbour hopping 0.1 eV, L=256: peak shift -59 meV, height 0.6476 1/eV
bond across the vacancy 1.0 eV, L=256: peak shift -140 meV, height 0.3762 1/eV
L=512 zero mode: neighbour weight 0.04447, spin splitting for U = 3.0 eV 28.8 meV
thermal FWHM at 300 K = 91.1 meV
tests ok
```
